# Band offsets of an oxide on silicon from two spectroscopic thresholds

## Problem

Light shines on silicon covered by a high-k oxide. Electrons from silicon's valence edge begin to enter the oxide's conduction band at a photon energy of 3.1 eV, a value already extrapolated to zero electric field. A separate measurement gives an oxide gap of 5.6 eV for free carriers. Silicon's gap at the temperature of both measurements is 1.12 eV.

1. Find the conduction and valence offsets.
2. Explain how the threshold and the gap can be read from spectra that rise smoothly from zero.
3. Estimate how far the threshold would move if it were taken at an oxide field of 0.5 MV/cm.
4. Each of the two oxide measurements has an independent standard error of 0.10 eV. Find the errors of the offsets.

For part 3 take these rough values for hafnium dioxide on silicon: optical permittivity 4.0 and static permittivity 20, a silicon dioxide interlayer of thickness 0.5 nm and permittivity 3.9, silicon permittivity 11.7, and an escape depth of 1.0 nm for excited electrons in silicon. All permittivities are relative.

## Hints

**Hint 1.** Draw four horizontal lines for the four band edges, with electron energy upward. Mark each given energy as an arrow between two of them. In which band of silicon does the 3.1 eV arrow start?

**Hint 2.** Just above threshold, few electrons have enough energy, and few of those travel steeply enough towards the oxide. Multiply the two factors and integrate.

**Hint 3.** An electron in the oxide is attracted by its image in the silicon, while the applied field pulls it away. Find the maximum of the potential energy. Then ask where else voltage drops.

**Hint 4.** The threshold enters both offsets. With which signs?

## Solution

### 1. The offsets

Let \(E_c\) and \(E_v\) be conduction and valence edges, with labels Si and ox. The given energies are

\[
\Phi=E_{c,\rm ox}-E_{v,\rm Si},\qquad
G=E_{c,\rm ox}-E_{v,\rm ox},\qquad
g=E_{c,\rm Si}-E_{v,\rm Si}.
\]

Count both offsets as positive when silicon's gap lies inside the oxide's gap. In the conduction offset, add and subtract \(E_{v,\rm Si}\):

\[
\Delta E_c=E_{c,\rm ox}-E_{c,\rm Si}
=(E_{c,\rm ox}-E_{v,\rm Si})-(E_{c,\rm Si}-E_{v,\rm Si})
=\Phi-g .
\]

In the valence offset, add and subtract \(E_{c,\rm ox}\):

\[
\Delta E_v=E_{v,\rm Si}-E_{v,\rm ox}
=(E_{c,\rm ox}-E_{v,\rm ox})-(E_{c,\rm ox}-E_{v,\rm Si})
=G-\Phi .
\]

The numbers are

\[
\Delta E_c=3.10-1.12=1.98\ {\rm eV},\qquad
\Delta E_v=5.60-3.10=2.50\ {\rm eV}.
\]

Climbing from the oxide's valence edge to its conduction edge through silicon's edges gives \(2.50+1.12+1.98=5.60\) eV, as it must.

Silicon's gap is needed for the conduction offset but not for the valence offset. Both offsets are positive when \(g<\Phi<G\). At \(\Phi=g\) the conduction edges line up, and at \(\Phi=G\) the valence edges do.

The starting band matters. If 3.10 eV were mistaken for the conduction offset, the valence offset would come out as \(5.60-1.12-3.10=1.38\) eV. The barrier for electrons would be too high by silicon's gap, and the barrier for holes too low by the same amount.

### 2. Reading the two spectra

**Threshold.** Let \(\Delta=h\nu-\Phi\) be the photon energy above threshold, and let \(\varepsilon\) be an excited electron's energy above the barrier top. The most energetic electrons have \(\varepsilon=\Delta\). Assume that the number of electrons per unit energy grows linearly below this limit, as \(\Delta-\varepsilon\).

Next comes escape. In silicon the electron has kinetic energy \(B+\varepsilon\), where \(B\) is the barrier height above the conduction edge. Take isotropic directions and one mass on both sides. Momentum along the interface is conserved, so the energy of motion normal to it must be at least \(B\):

\[
(B+\varepsilon)\cos^2\theta\ge B .
\]

The fraction of all directions within this cone is \(\tfrac12(1-\cos\theta_{\max})\), so

\[
P(\varepsilon)=\frac12\left[1-\sqrt{\frac{B}{B+\varepsilon}}\right]
\approx\frac12\left[1-\left(1-\frac{\varepsilon}{2B}\right)\right]
=\frac{\varepsilon}{4B}\qquad(\varepsilon\ll B).
\]

The yield near threshold is therefore

\[
Y\propto\int_0^\Delta(\Delta-\varepsilon)\frac{\varepsilon}{4B}\,d\varepsilon
=\frac{1}{4B}\left(\frac{\Delta^3}{2}-\frac{\Delta^3}{3}\right)
=\frac{\Delta^3}{24B}.
\]

In this model \(Y^{1/3}\) is a straight line against photon energy, and it meets zero at \(\Phi\). A different internal energy distribution would give a different power.

**Gap.** Suppose that absorption can connect any valence state with any conduction state, with equal strength. Near parabolic edges both densities of states grow as the square root of the distance from the edge. Let \(\Delta\) now be the photon energy above \(G\). If the electron takes \(\varepsilon\), the hole takes \(\Delta-\varepsilon\). With \(\varepsilon=\Delta\sin^2t\) and \(d\varepsilon=2\Delta\sin t\cos t\,dt\),

\[
\alpha\propto\int_0^\Delta\sqrt{\varepsilon(\Delta-\varepsilon)}\,d\varepsilon
=2\Delta^2\int_0^{\pi/2}\sin^2t\cos^2t\,dt
=\frac{\pi}{8}\Delta^2 ,
\]

since the last integral is \(\pi/16\). Here \(\alpha^{1/2}\) is extrapolated to zero. The model leaves out any dependence of the absorption strength on photon energy, which can shift the extrapolated gap slightly. It also leaves out phonon energies, defect tails and the attraction between electron and hole.

### 3. The effect of the field

**Image force.** Let \(F>0\) be the strength of the oxide field, directed so that it drives electrons away from silicon. Treat silicon as a perfect conductor. An electron at distance \(x\) is attracted by an opposite charge at distance \(2x\), with force \(e^2/[4\pi\varepsilon_0\varepsilon_\infty(2x)^2]\), where \(\varepsilon_\infty\) is the optical permittivity. It is used because the lattice is assumed too slow to follow the escaping electron. Integrating the force from infinity and adding the applied field gives

\[
V(x)=-\frac{e^2}{16\pi\varepsilon_0\varepsilon_\infty x}-eFx ,
\]

measured from the oxide's conduction edge without either effect. At the maximum,

\[
\frac{dV}{dx}=\frac{e^2}{16\pi\varepsilon_0\varepsilon_\infty x_m^2}-eF=0
\quad\Longrightarrow\quad
x_m=\sqrt{\frac{e}{16\pi\varepsilon_0\varepsilon_\infty F}} .
\]

This condition makes the two terms of \(V(x_m)\) equal, so the barrier falls by

\[
\delta_{\rm im}=2eFx_m=\sqrt{\frac{e^3F}{4\pi\varepsilon_0\varepsilon_\infty}} .
\]

A field of 0.5 MV/cm is 0.05 V/nm. Then \(x_m=1.34\) nm and \(\delta_{\rm im}=2\times0.05\times1.34=0.134\) eV. Real silicon has a finite permittivity and forms a weaker image, so this overstates the lowering.

**Drop in silicon.** Without sheet charge at the interfaces, permittivity times field is continuous. The field at silicon's surface is \((20/11.7)\times0.05=0.085\) V/nm. Bands in silicon then slope down towards the oxide, so an electron starting 1.0 nm deep begins up to 0.085 eV higher than one at the surface. This is an upper estimate for that depth, because charge in silicon weakens the field inward. Electrons from greater depths can begin higher still, so the value sets a scale for the threshold shift, not a limit.

**Drop in the interlayer.** The field there is \((20/3.9)\times0.05=0.256\) V/nm. Across 0.5 nm it lowers the oxide's edge relative to silicon by 0.128 eV.

If the three shifts are simply added, the apparent threshold falls by

\[
0.134+0.085+0.128\approx0.35\ {\rm eV},
\]

from 3.10 to about 2.75 eV. Part of this sum is counted twice. The image estimate already includes the applied field's drop over the first 0.5 nm from silicon, \(0.05\times0.5=0.025\) eV, and the interlayer term counts that distance again. With silicon's permittivity of 11.7 in place of a perfect conductor, the image term would be about 0.04 eV smaller as well. The interlayer's own effect on the image is ignored here. Using 2.75 eV uncorrected would give \(\Delta E_c\approx1.63\) eV and \(\Delta E_v\approx2.85\) eV. In these estimates the first shift varies as \(\sqrt F\) and the other two as \(F\), so all vanish at zero field. Mobile charge in silicon can make the drop there grow more slowly than \(F\).

**Tunnelling.** Electrons slightly below the barrier top can also pass. For a triangular barrier, a mass \(m\) and an energy \(\delta\) below the top, the semiclassical transmission is \(e^{-S}\), with

\[
S=\frac{2\sqrt{2m}}{\hbar}\int_0^{\delta/eF}\sqrt{\delta-eFx}\,dx
=\frac{4\sqrt{2m}}{3\hbar eF}\,\delta^{3/2}.
\]

Setting \(S=1\) gives

\[
\delta=\left(\frac{3\hbar eF}{4\sqrt{2m}}\right)^{2/3}=0.064\ {\rm eV}
\]

for \(m\) equal to 0.20 electron masses. This is the scale of the blurring for a sharp triangular barrier. The image force rounds the top, so that slightly below it the barrier is wider than a triangle and tunnelling is weaker. The value is therefore an overestimate here, and it should not be added to the image lowering.

### 4. The errors

Treat \(g\) as known. Small errors obey \(\delta(\Delta E_c)=\delta\Phi\) and \(\delta(\Delta E_v)=\delta G-\delta\Phi\). For independent errors the mean of \(\delta G\,\delta\Phi\) vanishes, so

\[
\sigma_c=\sigma_\Phi=0.10\ {\rm eV},\qquad
\sigma_v=\sqrt{\sigma_G^2+\sigma_\Phi^2}
=\sqrt{0.10^2+0.10^2}=0.14\ {\rm eV}.
\]

The mean product of the two offset errors is \(-\sigma_\Phi^2\), and their correlation is \(-\sigma_\Phi^2/(\sigma_c\sigma_v)=-0.71\). A threshold that is too high raises one offset and lowers the other. Their sum, \(G-g\), does not contain \(\Phi\) and has an error of 0.10 eV.

### The real stack

The parameters are rough but typical of hafnium dioxide on silicon, for which a conduction offset of roughly 2 eV is a familiar size. Real stacks break the assumption of a single abrupt interface. At 0.5 MV/cm the interlayer alone lowers the estimated threshold by about 0.10 eV, once the 0.025 eV counted twice in part 3 is left out. Silicon dioxide's conduction edge also lies higher than that of hafnium dioxide, so electrons near threshold must tunnel through the interlayer, which can distort the cube law. Temperature matters less here: with a rough slope of −0.27 meV/K, warming by 100 K narrows silicon's gap by 0.027 eV. If \(\Phi\) is held fixed, \(\Delta E_c\) rises from 1.98 to 2.01 eV.

## Variation 1: a straight line through curved data

**Question.** Thresholds are measured between 0.1 and 0.5 MV/cm and extrapolated as a straight line in \(\sqrt F\). What do the voltage drops do to the result?

**Solution.** Write \(s=\sqrt F\). The apparent threshold is \(\Phi-as-bs^2\), where \(a\) describes the image force and \(b\) the drops. A line through the points at \(s_1\) and \(s_2\) has slope \(-a-b(s_1+s_2)\). Its value at \(s=0\) is

\[
\Phi-as_1-bs_1^2+\left[a+b(s_1+s_2)\right]s_1=\Phi+bs_1s_2 .
\]

The line removes the image force but leaves a threshold that is too high. With the drops of part 3 simply added, \(b=(0.085+0.128)/0.5=0.43\) eV per MV/cm, so the excess is \(0.43\sqrt{0.1\times0.5}\approx0.10\) eV. Leaving out the 0.025 eV counted twice gives \(b=0.38\) eV per MV/cm and an excess of 0.08 eV. Both values take the drop in silicon as proportional to \(F\). Screening by mobile charge there would make the excess smaller.

A numerical experiment in which the shifts are again simply added gives a similar excess. Take a junction with \(\Phi=2.870\) eV, \(G=5.900\) eV and \(g=1.12\) eV, whose offsets are 1.750 and 3.030 eV. Yield spectra were computed at five equally spaced fields by integrating the linear electron distribution with the full cone \(P(\varepsilon)\). The barrier was lowered by the image force and both drops, with the parameters of part 3. Each threshold came from a least-squares line through \(Y^{1/3}\) at low yield.

A straight line in \(\sqrt F\) then gives 2.969 eV, which is 0.099 eV too high. A fit with terms in both \(\sqrt F\) and \(F\) gives 2.865 eV, and hence offsets of 1.745 and 3.035 eV. The agreement is this close because the simulated drops are exactly proportional to \(F\), as the fit assumes. With noisy data the extra term costs precision, so measuring at lower fields is also useful.

## Variation 2: the gap is an optical onset

**Question.** Suppose that 5.6 eV marks the creation of bound electron–hole pairs instead of free carriers. Which offset changes?

**Solution.** The free-carrier gap is larger than the onset by the binding energy \(E_b\). The hydrogen binding energy is proportional to \(me^4\). Replacing the mass by \(\mu\) electron masses and \(e^2\) by \(e^2/\varepsilon\) gives

\[
E_b=\frac{\mu}{\varepsilon^2}\,E_{\rm H},
\]

where \(E_{\rm H}\) is hydrogen's ionization energy for a fixed nucleus. For a rough reduced mass \(\mu=0.20\), optical screening gives \(E_b=0.170\) eV and static screening gives 0.007 eV. These are the limits in which the lattice does not respond and responds fully.

With \(\Phi\) unchanged, \(\Delta E_c\) remains 1.98 eV. The valence offset becomes \(5.60+0.17-3.10=2.67\) eV with optical screening and 2.51 eV with static screening. Extrapolating the threshold to zero field cannot remove this error, because it lies in \(G\).
